# Why high-low capacitance misses interface traps near the majority band edge

## Question

The combined high-low frequency method finds the density of interface traps in a gate stack from two capacitance curves. One is taken so slowly that the traps follow the gate voltage, the other at a frequency, often 1 MHz, at which they are supposed to stand still. Why does the extracted density fall below the true one as the surface Fermi level approaches the majority-carrier band edge, and how large is the error?

## What the subtraction assumes

Take an n-type semiconductor under an insulator of capacitance $C_{ox}$; all capacitances here are per unit area. The bias puts the surface in depletion, with its Fermi level a distance $\Delta$ below the conduction-band edge. Going toward the majority band edge means making $\Delta$ smaller. For p-type material the same argument holds with holes and the valence band.

A small change of surface potential changes two charges: that of the depletion layer, described by $C_D$, and that of the interface traps. The two responses add in parallel, and $C_{ox}$ is in series with their sum. If $D$ is the number of traps per area and energy, and if all of them keep up with the signal, they contribute $C_{it}=q^2D$. The measured low-frequency capacitance then obeys

$$\frac1{C_{LF}}=\frac1{C_{ox}}+\frac1{C_D+C_{it}} .$$

If the traps are frozen at high frequency, the same relation holds for $C_{HF}$ with $C_D$ alone. Removing the insulator from both readings and subtracting gives the working formula

$$q^2D_{HL}=\left(\frac1{C_{LF}}-\frac1{C_{ox}}\right)^{-1}-\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}. \tag{1}$$

The attraction of (1) is that $C_D$ is measured and need not be calculated. The weakness is in the same place: whatever the traps still do at high frequency is counted as part of $C_D$ and subtracted from the answer.

## How fast a trap responds

A trap at energy $E$ is occupied with probability $f$. It captures electrons at a rate proportional to their density $n_s$ at the surface, and emits them at a rate $e$:

$$\frac{df}{dt}=c\,n_s(1-f)-e f,\qquad c=\sigma v ,$$

where $\sigma$ is the capture cross-section and $v$ the thermal velocity. Exchange with the valence band is left out. The trap level moves with the band edge at the surface, so $e$ stays constant when the surface potential changes.

In equilibrium $c n_s(1-f_0)=e f_0$, and hence $c n_s+e=c n_s/f_0$. Now let the surface potential change by $\delta\psi\,e^{j\omega t}$, small against $kT/q$. With Boltzmann statistics $\delta n_s/n_s=q\,\delta\psi/kT$. To first order,

$$j\omega\,\delta f=c n_s(1-f_0)\frac{q\,\delta\psi}{kT}-\frac{c n_s}{f_0}\,\delta f .$$

Collecting $\delta f$ and multiplying by $f_0/(c n_s)$ gives

$$\delta f=\frac{q\,\delta\psi}{kT}\,\frac{f_0(1-f_0)}{1+j\omega\tau f_0},\qquad \tau=\frac1{c n_s}. \tag{2}$$

Since $n_s=N_c\exp(-\Delta/kT)$, with $N_c$ the effective density of states of the conduction band, the time constant is

$$\tau=\frac{\exp(\Delta/kT)}{\sigma v N_c}. \tag{3}$$

This is the origin of the trouble. Near the majority band edge the surface is rich in electrons, a trap near the Fermi level does not wait long to capture one, and $\tau$ shrinks exponentially. A fixed measuring frequency cannot be high for every $\Delta$.

## The response of a continuous distribution

Each trapped electron carries charge $-q$, and capacitance is minus the change of charge per change of surface potential. Traps in an interval $dE$ therefore contribute $qD\,dE\,\delta f/\delta\psi$. Assume that $D$ varies little over a few $kT$. The Fermi function satisfies $f_0(1-f_0)\,dE/kT=-df_0$, so the sum over energy becomes an integral over occupation $u=f_0$ from 0 to 1. With $x=\omega\tau$,

$$C_{it}\int_0^1\frac{du}{1+jxu}=C_{it}(a-jl), \tag{4}$$

$$a=\int_0^1\frac{du}{1+x^2u^2}=\frac{\arctan x}{x},\qquad l=\int_0^1\frac{xu\,du}{1+x^2u^2}=\frac{\ln(1+x^2)}{2x}.$$

The integration runs over all energies, although the gap ends at the band edge. The part added beyond it is a share of about $e^{-\Delta/kT}$ of $C_{it}$, or 0.2 % at $\Delta=0.16$ eV and room temperature.

Multiplying (4) by $j\omega$ gives the trap admittance $\omega C_{it}l+j\omega C_{it}a$. The first part is a positive conductance: electrons exchanged with a delay dissipate energy. The second is the trap capacitance that survives at frequency $\omega$. It falls slowly, as $1/x$ for large $x$, because traps above the Fermi level have small $f_0$ and, by (2), respond faster than those at or below it.

## What the high-frequency reading contains

Let the meter report the capacitance of an equivalent parallel circuit. Write the semiconductor side as a complex capacitance $C_p-jg$, with

$$C_p=C_D+C_{it}a,\qquad g=C_{it}l .$$

In series with the insulator this becomes

$$\frac{C_{ox}(C_p-jg)}{C_{ox}+C_p-jg}=C_{ox}-\frac{C_{ox}^2}{S-jg},\qquad S=C_{ox}+C_p .$$

The meter reads the real part. Since the real part of $1/(S-jg)$ is $S/(S^2+g^2)$,

$$C_{ox}-C_{HF}=\frac{C_{ox}^2S}{S^2+g^2}.$$

Removing the insulator as (1) prescribes gives

$$\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}=\frac{C_{ox}C_{HF}}{C_{ox}-C_{HF}}=\frac{C_{ox}^2}{C_{ox}-C_{HF}}-C_{ox}=\frac{S^2+g^2}{S}-C_{ox}=C_p+\frac{g^2}{S}.$$

The method takes this quantity for $C_D$. It is too large by $C_{it}a$, the capacitance of traps that still follow, and by $g^2/S$, which arises because the formula treats a lossy circuit as a lossless one. Subtracting it from $C_D+C_{it}$ and dividing by $C_{it}$ yields

$$\frac{D_{HL}}{D}=1-a-\frac{C_{it}\,l^2}{C_{ox}+C_D+C_{it}a}. \tag{5}$$

Both subtracted terms are positive for finite $x$, so within this model the method underestimates $D$ at every energy. The error is not a matter of noise or of a badly chosen $C_{ox}$.

The result also cannot turn negative. The denominator in (5) is larger than $C_{it}a$, so the last term is smaller than $l^2/a$. It is then enough that $a+l^2/a\le1$, or $a^2+l^2\le a$. By (4), $a^2+l^2$ is the squared modulus of the average of $1/(1+jxu)$ over $0<u<1$, while $a$ is the average of its squared modulus. The first cannot exceed the second. With ideal readings the faulty result therefore remains positive, and its sign gives no warning. Measurement errors can still make it negative where the ratio is small. In the worked case below, a high-frequency reading only 0.1 % too high does so at 0.16 eV.

## The two limits

For slow traps, $x\gg1$, we have $a\approx\pi/(2x)$, while $l^2\approx(\ln x/x)^2$ is of higher order. The deficit is

$$1-\frac{D_{HL}}{D}\approx\frac{\pi}{2x}.$$

Thus $x=1$ is far from sufficient. For an error of 10 % this estimate asks for $x\approx16$, provided $C_{it}$ is small against $C_{ox}$. For denser traps the loss term in (5) still counts at this $x$: in the stack treated below, $10^{13}$ traps per cm$^2$ and eV give an error of about 12 %.

For fast traps, $x\ll1$, the expansions $a\approx1-x^2/3$ and $l\approx x/2$ give

$$\frac{D_{HL}}{D}\approx x^2\left[\frac13-\frac{C_{it}}{4(C_{ox}+C_D+C_{it})}\right]. \tag{6}$$

The bracket lies between $1/12$ and $1/3$ and changes slowly with bias. The factor $x^2$ is proportional to $\exp(2\Delta/kT)$. A flat trap density thus appears to fall toward the band edge by about a factor of ten for every $(kT/2)\ln10$ of energy, which is 30 meV at 300 K. For a flat density and a constant cross-section this slope is set by temperature alone and must not be read as a property of the trap distribution.

## The depletion capacitance

For numbers we need $C_D$. In this section $v=q\psi/kT$ stands for the reduced potential measured from the bulk, negative in depletion, and not for the thermal velocity. Holes are neglected. With donor density $N_D$ and permittivity $\varepsilon$, Poisson's equation reads

$$\frac{d^2v}{dz^2}=\frac{e^v-1}{L_D^2},\qquad L_D^2=\frac{\varepsilon kT}{q^2N_D}.$$

Multiply by $dv/dz$ and integrate from the bulk, where $v$ and its slope vanish:

$$\frac12\left(\frac{dv}{dz}\right)^2=\frac{e^v-v-1}{L_D^2}.$$

By Gauss's law the positive depletion charge is $Q_s=(\varepsilon kT/qL_D)\sqrt{2(e^v-v-1)}$, taken at the surface. Differentiating, with $C_D=-dQ_s/d\psi$,

$$C_D=\frac{\varepsilon}{L_D}\,\frac{1-e^v}{\sqrt{2(e^v-v-1)}},\qquad v=\ln\frac{N_c}{N_D}-\frac{\Delta}{kT}.$$

The second relation equates the two expressions for the surface density, $N_De^v$ and $N_ce^{-\Delta/kT}$.

## A worked case

Consider 8 nm of HfO$_2$ with relative permittivity 20 on a 1 nm interlayer with 3.9, on n-type silicon with $10^{17}$ donors per cm$^3$ at 300 K. Then $C_{ox}=1.349$ µF/cm$^2$, equivalent to 2.56 nm of SiO$_2$. The true trap density is flat at $10^{12}$ cm$^{-2}$eV$^{-1}$, so $C_{it}=0.1602$ µF/cm$^2$. The cross-section is $10^{-16}$ cm$^2$, the thermal velocity $2.29\times10^7$ cm/s, and $N_c=2.82\times10^{19}$ cm$^{-3}$. Flat band lies at $\Delta=0.146$ eV, so all energies below are reached in depletion.

At $\Delta=0.24$ eV, (3) gives

$$\tau=\frac{e^{0.24/0.02585}}{10^{-16}\times2.29\times10^{7}\times2.82\times10^{19}}\ \text{s}\approx1.67\times10^{-7}\ \text{s},$$

and at 1 MHz $x=1.05$. Hence $a=0.7718$ and $l=0.3536$: 77 % of the trap capacitance is still present in the "high-frequency" curve. With $C_D=0.3377$ µF/cm$^2$, the denominator in (5) is $1.349+0.3377+0.1236=1.810$ µF/cm$^2$, and

$$\frac{D_{HL}}{D}=1-0.7718-\frac{0.1602\times0.3536^2}{1.810}=1-0.7718-0.0111=0.217 .$$

The same number follows from what the operator would see. The readings are $C_{LF}=0.3637$ and $C_{HF}=0.3448$ µF/cm$^2$. With the insulator removed, and the readings kept unrounded, they become 0.4979 and 0.4631. Their difference, 0.0348 µF/cm$^2$, corresponds to $2.17\times10^{11}$ cm$^{-2}$eV$^{-1}$ instead of $10^{12}$.

In the upper part of the gap the flat density is reported as follows.

| $\Delta$ (eV) | $\omega\tau$ | $D_{HL}$ (cm$^{-2}$eV$^{-1}$) |
|---|---|---|
| 0.16 | 0.0475 | $7.1\times10^{8}$ |
| 0.20 | 0.223 | $1.5\times10^{10}$ |
| 0.24 | 1.05 | $2.2\times10^{11}$ |
| 0.28 | 4.92 | $7.1\times10^{11}$ |
| 0.32 | 23.1 | $9.3\times10^{11}$ |
| 0.40 | 511 | $1.0\times10^{12}$ |

Half of the true density is recovered at 0.262 eV and 90 % at 0.310 eV. Between 0.16 and 0.20 eV the reading changes by a factor of 21, close to the $\exp(2\times0.04/0.02585)\approx22$ expected from (6).

The cause can be tested without the linearized response (2) and its consequences (4) and (5); only the time constant (3) and the expression for the depletion charge are taken over. The rate equations for many trap levels, together with charge balance, were integrated in time under a sinusoidal gate voltage, and (1) was applied to the resulting gate charge. At 0.28 eV this gave $D_{HL}/D=0.7114$, in agreement with (5). When the occupations were held fixed during the high-frequency signal, with everything else unchanged, the ratio became 1.0000. The loss of apparent traps thus comes from their response at high frequency.

A larger trap density does not cure the error. With $D=10^{13}$ cm$^{-2}$eV$^{-1}$ at 0.24 eV the ratio drops from 0.217 to 0.160. The surviving fraction $a$ is unchanged, since it depends on $x$ alone, but the loss term in (5) grows with $C_{it}$.

## Moving the blind zone

Frequency and cross-section enter $x$ through $\omega/\sigma$. A tenfold higher frequency restores the same $x$ at a $\Delta$ smaller by $kT\ln10$, or 60 meV at 300 K. The 50 % energy accordingly lies at 0.321 eV for 0.1 MHz, 0.262 eV for 1 MHz and 0.202 eV for 10 MHz. A cross-section ten times smaller at 1 MHz has the same effect as the step to 10 MHz. These energies hold without series resistance, whose influence grows with frequency: with $5\times10^{-3}$ ohm cm$^2$, the ratio read at 0.202 eV and 10 MHz is 0.65 instead of 0.50.

Cooling slows capture at fixed $\Delta$. At 1 MHz, with $\sigma$ held fixed, the 50 % energy is 0.161 eV at 200 K and 0.369 eV at 400 K. Measuring at several temperatures therefore moves the window in which (1) can be trusted.

There is also a useful sign of the fault. Where $x\ll1$ at both frequencies, (6) says that a tenfold increase in frequency at fixed $\Delta$ raises the extracted density a hundredfold. A true density of states cannot depend on the measuring frequency, so such a rise shows that the reading is false. It does not show that traps are the cause, because a series resistance lowers $C_{HF}$ in proportion to $\omega^2$ and gives the same hundredfold rise. At 0.16 eV and 1 MHz, $5\times10^{-3}$ ohm cm$^2$ without any traps would be read as about $1.25\times10^{9}$ cm$^{-2}$eV$^{-1}$, more than the value in the table. Nor does the absence of so steep a rise prove the reading sound. Between 0.1 and 1 MHz at 0.16 eV, a 40 mV spread of the surface potential lowers the factor to about 31, and traps inside the insulator, discussed below, can bring it close to one.

One might instead divide the reading by (5). Equation (5) contains the unknown $D$ through $C_{it}$ and must be solved for it. The correction also requires $\sigma$: with $C_D$ calculated from the doping, a value assumed twice too large turns the true $10^{12}$ at 0.24 eV into $3.3\times10^{12}$ cm$^{-2}$eV$^{-1}$. Finally, the division magnifies measurement errors where the ratio is small. At 0.24 eV a high-frequency reading 1 % too low adds $3.9\times10^{10}$ cm$^{-2}$eV$^{-1}$, or 18 % of the extracted value. At 0.16 eV the two capacitances, both close to 0.515 µF/cm$^2$, differ by $C_{it}(D_{HL}/D)\,[C_{ox}/(C_{ox}+C_D+C_{it})]^2\approx4\times10^{-5}$ µF/cm$^2$, which is less than 0.01 %. The information has then practically left the data.

## How real stacks differ

The parameters are rough typical values for HfO$_2$ on silicon. A density of $10^{12}$ cm$^{-2}$eV$^{-1}$ is high for a well-passivated interface, and cross-sections can differ from the chosen one by orders of magnitude, each factor of ten shifting the blind zone by 60 meV. The assumption of a uniform surface potential also matters for the shape of the curve. A Gaussian spread of 40 mV, with $C_D$ kept uniform, raises $D_{HL}/D$ from 0.015 to 0.103 at 0.20 eV, but lowers it from 0.711 to 0.622 at 0.28 eV. If each patch instead carries its own $C_D$ in series with the insulator, the two values become 0.126 and 0.649; the direction of both changes is the same. Patches with slower traps fill in the steep fall, and patches with faster ones spoil the region above it. The 30 meV slope should therefore not be expected of a strongly non-uniform interface.

A trap density that rises toward the band deepens the loss in the steep part of the curve. If $D$ grows by a factor $e$ per 0.10 eV, the ratio to the density at the Fermi level falls from 0.217 to 0.167 at 0.24 eV. Farther from the band the effect reverses: at 0.40 eV the reading exceeds the density at the Fermi level by about 10 %, because the slow curve averages the rising density over a few $kT$.

Other effects can push the reading up and hide the underestimate:

- Traps inside the insulator may follow the slow curve but not the fast one. Their tunnelling time grows as $\exp(2\kappa z)$ with depth $z$, so the range between 0.1 Hz and 1 MHz spans $\ln(10^7)/2\kappa=1.4$ nm for a barrier of 3.1 eV and a mass of 0.4 electron masses. Multiplied by an assumed density of $10^{18}$ cm$^{-3}$eV$^{-1}$, this depth gives $1.4\times10^{11}$ cm$^{-2}$eV$^{-1}$, comparable with the whole reading at 0.24 eV. The estimate is on the low side, because it leaves out the potential drop in the insulator and the lower barrier of the HfO$_2$. With both included, and 1.5 eV and 0.2 electron masses assumed for the HfO$_2$, the addition is about $2.4\times10^{11}$ cm$^{-2}$eV$^{-1}$ if the tunnelling time at zero depth equals the interface value $\tau=1.7\times10^{-7}$ s. A shorter starting time pushes the range deeper into the HfO$_2$ and raises the addition, to about $3.7\times10^{11}$ cm$^{-2}$eV$^{-1}$ for $10^{-10}$ s.
- A series resistance of $5\times10^{-3}$ ohm cm$^2$ lowers $C_{HF}$ and raises $D_{HL}$ at 0.24 eV by 4 %.
- In a slow voltage ramp of 0.1 V/s, a leakage current of $8.5\times10^{-10}$ A/cm$^2$ can mimic 10 % of the true density at 0.24 eV.

Equation (5) thus fixes the sign of one error, that of interface traps responding at high frequency; the sum of all errors has no fixed sign. Degeneracy matters little here: it changes $n_s$ by less than 0.1 % at 0.16 eV. Exchange with the valence band is also weak over the range shown, since at 0.40 eV the surface holds about $4\times10^{-6}$ holes per electron.

A low extracted density near the majority band edge is therefore evidence of few traps only if two conditions have been established there: $\omega\tau\gg1$ at the high frequency and $\omega\tau\ll1$ in the slow measurement. Where $\omega\tau$ is small even at the high frequency, the same low reading is what a dense but fast set of traps would give.

## Computed values

```
kT = 25.85 meV; N_c = 2.82e+19 cm^-3
v_th = 2.29e+07 cm/s; sigma = 1e-16 cm^2
donors = 1e+17 cm^-3; flat band at delta = 0.146 eV
HfO2 8 nm (k=20), interlayer 1 nm (k=3.9); EOT = 2.56 nm
C_ox = 1.349 uF/cm^2; C_it = 0.1602 uF/cm^2
true D = 1.0e+12 cm^-2 eV^-1; high frequency = 1 MHz
delta eV | tau s | omega*tau | C_D, C_LF, C_HF uF/cm^2 | D_HL cm^-2 eV^-1
0.16 | 7.56e-09 | 0.0475 | 0.6730, 0.5151, 0.5150 | 7.09e+08
0.20 | 3.55e-08 | 0.223 | 0.4501, 0.4202, 0.4191 | 1.51e+10
0.24 | 1.67e-07 | 1.05 | 0.3377, 0.3637, 0.3448 | 2.17e+11
0.28 | 7.84e-07 | 4.92 | 0.2751, 0.3291, 0.2595 | 7.11e+11
0.32 | 3.68e-06 | 23.1 | 0.2362, 0.3064, 0.2088 | 9.32e+11
0.36 | 1.73e-05 | 109 | 0.2099, 0.2904, 0.1834 | 9.85e+11
0.40 | 8.13e-05 | 511 | 0.1906, 0.2784, 0.1674 | 9.97e+11
at 0.24 eV: a = 0.7718, l = 0.3536, loss term = 0.0111, D_HL/D = 0.2171
at 0.16 eV: D_HL/D = 7.089e-04, small-x law 7.098e-04
(kT/2) ln 10 = 29.8 meV; kT ln 10 = 59.5 meV
time-domain test: delta eV, D | simulated, formula, frozen (D_HL/D)
0.20, 1e+12 | 0.0151, 0.0151, 1.0000
0.24, 1e+12 | 0.2172, 0.2171, 1.0000
0.28, 1e+12 | 0.7114, 0.7114, 1.0000
0.24, 1e+13 | 0.1597, 0.1597, 1.0000
50 % recovered at delta = 0.262 eV, 90 % at 0.310 eV
50 % energy at 0.1 MHz, 300 K: 0.321 eV
50 % energy at 10 MHz, 300 K: 0.202 eV
50 % energy at 1 MHz, 200 K: 0.161 eV
50 % energy at 1 MHz, 400 K: 0.369 eV
neglected effects:
D_HL/D at 0.20 eV: uniform 0.015, 40 mV fluctuations 0.103, rising D 0.011
D_HL/D at 0.24 eV: uniform 0.217, 40 mV fluctuations 0.320, rising D 0.167
D_HL/D at 0.28 eV: uniform 0.711, 40 mV fluctuations 0.622, rising D 0.643
rising D: e-fold per 0.10 eV; low-frequency D/D(E_F) = 1.119
C_ox 1 % too high, 0.24 eV: D_HL changes by -0.70 %
1 % gain mismatch of the meters, 0.24 eV: 3.9e+10 cm^-2 eV^-1
series resistance 5e-03 ohm cm^2, 0.24 eV: D_HL changes by 3.73 %
border traps 1e18 cm^-3 eV^-1, 0.1 Hz to 1 MHz: depth 1.41 nm, adds 1.4e+11 cm^-2 eV^-1
leakage faking 10 % of D at 0.1 V/s ramp: 8.5e-10 A/cm^2
degeneracy correction to n_s at 0.16 eV: 0.073 %
hole/electron density at surface, 0.40 eV (N_v = N_c): 4.2e-06
omega*tau at 0.1 Hz, 0.40 eV: 5.1e-05
interlayer field from depletion charge, 0.40 eV: 0.25 MV/cm
```
